\section*{Dipolar Free-Induction Decay Is Reversible: The Magic Echo}

\section{A symmetry that fixes a factor of $-\tfrac12$}

Consider $N$ spins $1/2$ with pair couplings $d_{ij}$, and define for each axis $a=x,y,z$
\begin{equation}
H_a=\sum_{i<j}d_{ij}\left(3I_{ia}I_{ja}-\mathbf I_i\cdot\mathbf I_j\right).
\label{eq:Ha}
\end{equation}
Summing over the axes turns $3I_{ia}I_{ja}$ into $3\,\mathbf I_i\cdot\mathbf I_j$, which cancels the three scalar products:
\begin{equation}
H_x+H_y+H_z=0 .
\label{eq:sum}
\end{equation}
Now average each term over all rotations of the spins about $x$. The operator $H_x$ is unchanged. A quarter turn about $x$ carries $H_y$ into $H_z$, so these two have the same average. Equation \eqref{eq:sum} then reads $H_x+2\langle H_z\rangle_x=0$, or
\begin{equation}
\langle H_z\rangle_x=-\tfrac12 H_x .
\label{eq:half}
\end{equation}
$H_z$ is the Hamiltonian that makes the nuclear signal decay in a rigid solid where dipolar couplings between like spins $1/2$ dominate, and a strong resonant field along $x$ performs the average. The minus sign means that the decay can be run backwards.

\section{The belief and its appeal}

The belief is this: after a $90^\circ$ pulse, dipolar couplings destroy the transverse magnetisation of a solid by irreversible thermalisation, so that once the signal has gone, the order has gone too.

Two facts speak for it. First, the signal fades although no spin has exchanged energy with a lattice, as if the spins had come to equilibrium among themselves. Second, the usual remedy fails. A $\pi$ pulse refocuses a spread of static local fields, whose Hamiltonian is linear in the spins. Each term of $H_z$ contains two spin components along the same axis. A $\pi$ pulse about $x$ either keeps both signs or changes both, so $H_z$ is unaltered. The pulse also leaves $I_x=\sum_i I_{ix}$ alone, and the signal at $2\tau$ is what it would have been without the pulse.

\section{What the decay does}

I use atomic units, $\hbar=m_e=e=1$, in which $\mu_0/4\pi=\alpha^2$. Two like spins with gyromagnetic ratio $\gamma$, at distance $r$ along the unit vector $\mathbf n$, interact through
\begin{equation}
V=K\left[\mathbf I_1\cdot\mathbf I_2-3(\mathbf I_1\cdot\mathbf n)(\mathbf I_2\cdot\mathbf n)\right],\qquad K=\frac{\alpha^2\gamma^2}{r^3}.
\end{equation}
In a large static field along $z$, Larmor precession averages $V$ about $z$. With $\theta$ the angle between $\mathbf n$ and $z$, the averages are $\overline{n_x^2}=\overline{n_y^2}=\tfrac12\sin^2\theta$ and $n_z^2=\cos^2\theta$, and the cross terms vanish. Hence
\begin{align}
\overline V&=K\left[\left(1-\tfrac32\sin^2\theta\right)\mathbf I_1\cdot\mathbf I_2-3\left(\cos^2\theta-\tfrac12\sin^2\theta\right)I_{1z}I_{2z}\right]\nonumber\\
&=d\left(3I_{1z}I_{2z}-\mathbf I_1\cdot\mathbf I_2\right),\qquad d=\tfrac12K(1-3\cos^2\theta),
\end{align}
because both round brackets equal $\tfrac12(3\cos^2\theta-1)$. In the frame rotating at resonance the Hamiltonian is therefore $H_z$.

At high temperature the state after the pulse is the unit operator plus a small multiple of $I_x$. Only the second part evolves, as $I_x(t)=e^{-iH_zt}I_xe^{iH_zt}$. With $X_{ab}$ the matrix elements of $I_x$ between eigenstates of $H_z$ with energies $E_a$ and $E_b$, the normalised signal is
\begin{equation}
M(t)=\frac{\mathrm{Tr}[I_xI_x(t)]}{\mathrm{Tr}[I_x^2]}
=\frac{\sum_{ab}|X_{ab}|^2\cos[(E_a-E_b)t]}{\sum_{ab}|X_{ab}|^2}.
\label{eq:M}
\end{equation}
It decays because many cosines fall out of step, and it is even in $t$.

The rate follows from $M\approx1-\tfrac12M_2t^2$ with $M_2=\mathrm{Tr}[C^\dagger C]/\mathrm{Tr}[I_x^2]$ and $C=[H_z,I_x]$. The scalar products commute with the total $I_x$, and $[I_z,I_x]=iI_y$, so
\begin{equation}
C=3i\sum_{i<j}d_{ij}\left(I_{iy}I_{jz}+I_{iz}I_{jy}\right).
\end{equation}
Different products are orthogonal under the trace, and each has squared norm $2^N/16$. With $\mathrm{Tr}[I_x^2]=N2^N/4$,
\begin{equation}
M_2=\frac{9\cdot2\cdot2^N/16}{N2^N/4}\sum_{i<j}d_{ij}^2=\frac{9}{4N}\sum_i\sum_{j\ne i}d_{ij}^2 .
\end{equation}

Unitary evolution conserves $\mathrm{Tr}[I_x(t)^2]$. If $I_x(t)$ is expanded in products of spin operators, the total squared weight stays fixed while it moves from one-spin terms to many-spin terms. The coil detects the component along $I_x$, whose share of the weight is $M^2$. The rest is hidden from it, but still present.

\section{Turning the Hamiltonian round}

Apply a resonant field of strength $\omega_1$ along $x$, so that $H=H_z+\omega_1I_x$. In the frame that follows the rotation $\varphi=\omega_1t$, the Hamiltonian is $\tilde H=e^{i\varphi I_x}H_ze^{-i\varphi I_x}$. Since $i[I_x,I_z]=I_y$ and $i[I_x,I_y]=-I_z$, each $I_{iz}$ becomes $I_{iz}\cos\varphi+I_{iy}\sin\varphi$. Inserting this and using double angles gives
\begin{align}
\tilde H&=\sum_{i<j}d_{ij}\left[\tfrac32(I_{iz}I_{jz}+I_{iy}I_{jy})-\mathbf I_i\cdot\mathbf I_j\right]+V_{\rm osc}
=-\tfrac12H_x+V_{\rm osc},\label{eq:toggle}\\
V_{\rm osc}&=\tfrac32\sum_{i<j}d_{ij}\left[\cos2\varphi\,(I_{iz}I_{jz}-I_{iy}I_{jy})+\sin2\varphi\,(I_{iz}I_{jy}+I_{iy}I_{jz})\right].\nonumber
\end{align}
The last step in \eqref{eq:toggle} replaces $I_{iz}I_{jz}+I_{iy}I_{jy}$ by $\mathbf I_i\cdot\mathbf I_j-I_{ix}I_{jx}$. The average agrees with \eqref{eq:half}.

It is loose to say that spin locking multiplies the dipolar Hamiltonian by $-\tfrac12$, because the axis has changed as well: $-\tfrac12H_x$ does not undo $H_z$. Two pulses repair this. Let $P=e^{-i(\pi/2)I_y}$. From $i[I_y,I_x]=I_z$ one finds $P^\dagger I_xP=I_z$, hence $P^\dagger H_xP=H_z$. A burst of length $T_b$, preceded by $P$ and followed by $P^\dagger$, acts to leading order as
\begin{equation}
P^\dagger e^{+iH_xT_b/2}P=e^{+iH_zT_b/2}.
\end{equation}
With free evolution for $t_1$ before and $t_2$ after, the whole sequence is
\begin{equation}
U=e^{-iH_zt_2}\,e^{+iH_zT_b/2}\,e^{-iH_zt_1}=e^{-iH_z(t_1+t_2-T_b/2)} .
\label{eq:echo}
\end{equation}
The signal is $M(t_1+t_2-T_b/2)$. It returns to one at $t_1+t_2=T_b/2$, provided $t_1\le T_b/2$. This is the magic echo.

The burst also rotates the spins about $x$. If the phase of the field is reversed halfway, $\varphi$ rises and then returns to zero whatever the value of $\omega_1$, while the average $-\tfrac12H_x$ is the same in both halves.

\section{How strong is strong?}

Let $B$ be the true propagator of the phase-reversed burst and $B_0=e^{iH_xT_b/2}$ the ideal one. With $\tilde U(t)$ the propagator generated by $\tilde H$,
\begin{equation}
B-B_0=-i\int_0^{T_b}e^{iH_x(T_b-t)/2}\,V_{\rm osc}(t)\,\tilde U(t)\,dt .
\end{equation}
The integral $W(t)=\int_0^tV_{\rm osc}\,dt'$ is of order $1/\omega_1$, since sines and cosines of $2\omega_1t$ integrate to $1/(2\omega_1)$. Integrating by parts leaves terms that all contain $W$, multiplied by factors whose size does not grow with $\omega_1$. At fixed $T_b$ and $N$ the error is thus of order $1/\omega_1$.

The echo suffers less. At the echo time the ideal sequence is the identity, so the real one is $e^{-i\delta}$ with $\delta$ Hermitian and of order $1/\omega_1$. Expanding the signal,
\begin{equation}
M_{\rm echo}=1-\frac{i\,\mathrm{Tr}(I_x[\delta,I_x])}{\mathrm{Tr}[I_x^2]}-\frac{\mathrm{Tr}(I_x[\delta,[\delta,I_x]])}{2\,\mathrm{Tr}[I_x^2]}+\dots
\end{equation}
The first-order term vanishes because the trace is cyclic. The loss is of order $1/\omega_1^2$.

\section{Eight spins}

The example is a model cluster, not a molecule: eight spins with the proton's magnetic moment on an irregular cube about $2$~\AA\ wide, at the positions listed in the numerical output. For two such spins $1$~\AA\ apart, $K=4.97\times10^{-10}$~eV. The cluster has $\sqrt{M_2}=8.96\times10^{-11}$~eV. Its $256$-dimensional Hamiltonian is diagonalised numerically, with ideal $90^\circ$ pulses.

Take $t_1=t_2=\tau=5\times10^{10}\,\hbar/\mathrm{eV}$ and $T_b=4\tau$, which satisfies $\tau+\tau=4\tau/2$. The sequence lasts $6\tau$, or $197~\mu$s. Since $\sqrt{M_2}\,\tau=8.96\times10^{-11}\times5\times10^{10}=4.48$, the decay is well past its initial fall at $\tau$. The signal there is $M(\tau)=0.129$, after passing through negative values. One-spin terms hold $4.0\%$ of the squared weight, and $M^2=0.0166$ of the total is visible to the coil. The other $96\%$ sits in products of two to eight spin operators. A $\pi$ pulse at $\tau$ gives $-0.033$ at $2\tau$, equal to the undisturbed signal.

The magic echo depends on the locking field as follows. Each field in the scan is chosen to make a whole number of turns in each half of the burst, so that $W$ vanishes at $T_b/2$ and at $T_b$.
\begin{center}
\begin{tabular}{ccc}
$\omega_1/\sqrt{M_2}$ & echo & loss\\
\hline
0.70 & 0.115 & 0.885\\
2.80 & 0.828 & 0.172\\
5.61 & 0.955 & 0.045\\
11.2 & 0.989 & 0.011
\end{tabular}
\end{center}
At $\omega_1=5.03\times10^{-10}$~eV ($122$~kHz), the third row, $95\%$ of the initial magnetisation comes back. For fields comparable to $\sqrt{M_2}$ the averaging fails: the echo is $0.115$ at $0.70\sqrt{M_2}$ and $0.48$ at $1.40\sqrt{M_2}$. On the last doubling of the field in the output the loss falls by a factor of $4.000$, in keeping with a loss of order $1/\omega_1^2$. For fields that do not make whole turns, $W(T_b)$ need not vanish, and the coefficient of $1/\omega_1^2$ can vary with the fraction of a turn; that dependence was not scanned.

At the strongest field, the signal just after the burst is again $0.129$, because \eqref{eq:echo} gives $M(-\tau)=M(\tau)$. It then retraces the decay in reverse and reaches $1.0000$ at $t_2=\tau$. Without the bracketing pulses it is $0.040$ at that time. With a field set to make $256.25$ turns in each half of the burst, phase reversal still gives $1.0000$. Without reversal the burst makes $512.5$ turns. The odd half turn about $x$ becomes, through the bracket, a half turn about $z$, and the signal is $-0.9999$.

The belief can be put to a direct test. Suppose that at $\tau$ the spins really had lost everything but their remaining magnetisation, so that their state was $M(\tau)I_x$. The rest of the sequence acts as $e^{+iH_z\tau}$ and would return
\begin{equation}
M(\tau)\,M(-\tau)=M(\tau)^2=0.129^2=0.0166 .
\end{equation}
The simulation started from $M(\tau)I_x$ gives $0.0166$; with the full state kept, it gives $1.0000$. Under ideal rewinding each orthogonal part of the state returns its own share of the squared weight, so the one-spin terms orthogonal to $I_x$ account for $0.0402-0.0166=0.024$ of the difference and the many-spin terms for $0.96$. Two states with the same magnetisation have different futures, and the many-spin correlations make nearly all of the difference.

\section{What remains of the belief}

The part of the belief that survives concerns what the coil sees. In this cluster the one-spin terms do become small, and from them alone the state at $\tau$ looks nearly unpolarised. Recovering the order requires reversing the Hamiltonian, which takes a strong field and correct pulses.

The rewinding in \eqref{eq:echo} holds for any $N$ to leading order in the couplings over $\omega_1$. The losses in the table belong to this cluster, this burst length and fields that make whole turns in each half; how they change with $N$ was not examined. The sequence reverses $H_z$ and nothing else. A resonance offset $\Delta\,I_z$ averages to zero about $x$, so the burst does not rewind the phase it adds during free evolution. Lattice relaxation and random motion of the nuclei lie outside the model, and no step of the sequence reverses them. Irreversible loss has to be sought in such processes and in imperfect control, not in the decay under $H_z$.

\section*{What the check program prints}
Printed values:
\begin{verbatim}
spin 1 position (angstrom): 0.0 0.0 0.0
spin 2 position (angstrom): 2.1 0.2 0.1
spin 3 position (angstrom): 0.3 2.2 0.4
spin 4 position (angstrom): 2.3 2.0 -0.2
spin 5 position (angstrom): 0.1 -0.3 2.3
spin 6 position (angstrom): 2.0 0.4 2.5
spin 7 position (angstrom): -0.2 2.1 2.2
spin 8 position (angstrom): 2.4 2.3 2.1
shortest distance: 1.836 angstrom
K at 1 angstrom: 4.9678e-10 eV
largest |d|: 6.741e-11 eV
sqrt(M2): 8.963e-11 eV
factor of Hx in the average about x: -0.500000
tau: 5.00e+10 hbar/eV = 32.9 microseconds
burst 4 tau: 2.00e+11 hbar/eV
whole sequence 6 tau: 197 microseconds
free decay, t/tau = 0.00: M = 1.0000
free decay, t/tau = 0.10: M = 0.9025
free decay, t/tau = 0.25: M = 0.4775
free decay, t/tau = 0.50: M = -0.2113
free decay, t/tau = 0.75: M = -0.1568
free decay, t/tau = 1.00: M = 0.1290
M(2 tau): -0.0328; after pi pulse at tau: -0.0328
weight of 1-spin terms at tau: 0.0402
weight of 2-spin terms at tau: 0.0857
weight of 3-spin terms at tau: 0.1811
weight of 4-spin terms at tau: 0.2511
weight of 5-spin terms at tau: 0.1974
weight of 6-spin terms at tau: 0.1588
weight of 7-spin terms at tau: 0.0649
weight of 8-spin terms at tau: 0.0208
weight of 1-spin terms at echo, top field: 0.99999
omega1 6.283e-11 eV = 0.70 sqrt(M2): echo 0.1152, loss 8.85e-01
omega1 1.257e-10 eV = 1.40 sqrt(M2): echo 0.4795, loss 5.21e-01
omega1 2.513e-10 eV = 2.80 sqrt(M2): echo 0.8278, loss 1.72e-01
omega1 5.027e-10 eV = 5.61 sqrt(M2): echo 0.9547, loss 4.53e-02
omega1 1.005e-09 eV = 11.22 sqrt(M2): echo 0.9886, loss 1.14e-02
omega1 2.011e-09 eV = 22.43 sqrt(M2): echo 0.9971, loss 2.86e-03
omega1 4.021e-09 eV = 44.86 sqrt(M2): echo 0.9993, loss 7.15e-04
omega1 8.042e-09 eV = 89.72 sqrt(M2): echo 0.9998, loss 1.79e-04
omega1 1.608e-08 eV = 179.45 sqrt(M2): echo 1.0000, loss 4.47e-05
omega1 3.217e-08 eV = 358.90 sqrt(M2): echo 1.0000, loss 1.12e-05
omega1 6.434e-08 eV = 717.80 sqrt(M2): echo 1.0000, loss 2.79e-06
omega1 5.027e-10 eV as a frequency: 122 kHz
echo-loss ratio on last doubling of omega1: 4.000
propagator-error ratio, same doubling: 2.000
after burst, top field, t2/tau = 0.00: M = 0.1290
after burst, top field, t2/tau = 0.50: M = -0.2113
after burst, top field, t2/tau = 0.75: M = 0.4775
after burst, top field, t2/tau = 0.90: M = 0.9025
after burst, top field, t2/tau = 1.00: M = 1.0000
after burst, top field, t2/tau = 1.10: M = 0.9025
after burst, top field, t2/tau = 1.25: M = 0.4775
t1 = 0.60 tau: echo peak at t2 = 1.40 tau
correlations erased at tau: 0.0166; M(tau)^2: 0.0166
no bracketing pulses, top field: 0.0399
miscalibrated omega1: 1.6101e-08 eV
  with phase reversal 1.0000, without -0.9999
verified
\end{verbatim}
